Dear Clara,

Your C K edge of diamond at $t/\lambda=0.5$ and a thicker region of the same film call for the same deconvolution, but only the thicker one can trip the complex logarithm. Below I first make the mistake on purpose, then repair it and work out what it costs at your edge.

\subsection*{Premises and conventions}

Let $t$ be the thickness, $\lambda$ the mean free path for low losses and $\tau=t/\lambda$. I assume independent events, a uniform film and a spectrometer that collects every electron. The number of losses then follows the Poisson law
\begin{equation}
P_n=\frac{\tau^n}{n!}\,e^{-\tau}.
\label{poisson}
\end{equation}
With $I_t$ the total intensity and $I_0$ the zero-loss intensity, $I_0/I_t=P_0$ gives the log-ratio thickness
\begin{equation}
\tau=\ln\frac{I_t}{I_0}.
\label{logratio}
\end{equation}
Transforms are $f(\nu)=\int f(E)\,e^{-2\pi i\nu E}\,dE$, with $E$ positive for energy loss. Let $p(E)$ be the loss density of one event, with unit area, and $z(E)$ the zero-loss peak, with area $I_0$. The instrument broadens every loss by $z/I_0$. Convolutions become products, so the low-loss spectrum is
\begin{equation}
j(\nu)=I_t\,\frac{z(\nu)}{I_0}\sum_{n=0}^{\infty}P_n\,p(\nu)^n
=z(\nu)\,e^{s(\nu)/I_0},\qquad s(E)=I_0\,\tau\,p(E).
\label{forward}
\end{equation}
Here $s$ is the single-scattering distribution without instrumental broadening.

For numbers I use a model film: $p(E)$ is a Gaussian with an assumed mean $E_p=35$ eV and an assumed standard deviation $\sigma=7$ eV. The thick region has an assumed $\tau=3.5$. The data are noise-free, and $z(\nu)$ has no zeros. In this model
\begin{equation}
\frac{s(\nu)}{I_0}=\tau\,e^{-2\pi^2\sigma^2\nu^2}\,e^{-2\pi i\nu E_p}.
\label{model}
\end{equation}

\subsection*{The wrong attempt}

\textbf{This derivation is wrong.} Take the logarithm of equation (\ref{forward}) at each frequency separately, with the phase placed between $-\pi$ and $\pi$:
\begin{equation}
s_{\mathrm{wrong}}(\nu)=I_0\,\mathrm{Log}\,\frac{j(\nu)}{z(\nu)}
\qquad\text{(wrong for the thick region)}.
\label{wrong}
\end{equation}
Transforming back and dividing by $I_0\tau$ gives a loss density at $E_p$ of 0.0462 per eV. The thin region gives 0.0570 per eV. The attempt concludes that one event in the thick region has a weaker peak than one event in the thin region.

\subsection*{The symptom}

The wrong spectrum also contains a density of 0.0108 per eV at $E=-E_p$, on the energy-gain side. The model puts less than a millionth of its peak density there. The area gives no warning: at $\nu=0$ the logarithm is the real number $\ln(I_t/I_0)$, so the integral of $s_{\mathrm{wrong}}/I_0$ still equals $\tau$.

\subsection*{The faulty line}

It is equation (\ref{wrong}). The exponential in equation (\ref{forward}) is unchanged when $2\pi i$ is added to its exponent, so inverting it requires a choice of branch at each frequency. At $\nu=1/(4E_p)$ the true phase in the thick region is $-3.33$, whereas the principal value is $+2.95$.

To find the damage, write $u=\nu E_p$. For $0<u<1/2$ the magnitude of the phase is
\begin{equation}
\theta(u)=\tau\,e^{-2\pi^2(\sigma/E_p)^2u^2}\sin 2\pi u .
\label{theta}
\end{equation}
Its logarithm is concave, so $\theta>\pi$ holds on a single interval, here from $u_1=0.187$ to $u_2=0.294$. For $u\ge 1/2$ the Gaussian factor alone keeps the magnitude below $\pi$. With $\nu_{1,2}=u_{1,2}/E_p$, the principal value adds $2\pi i$ between $\nu_1$ and $\nu_2$, and $-2\pi i$ in the mirror interval at negative frequencies. The inverse transform of this addition is
\begin{equation}
\frac{s_{\mathrm{wrong}}(E)-s(E)}{I_0}
=-4\pi\int_{\nu_1}^{\nu_2}\sin(2\pi\nu E)\,d\nu
=-\frac{2}{E}\left[\cos(2\pi\nu_1E)-\cos(2\pi\nu_2E)\right].
\label{damage}
\end{equation}
It is odd in $E$. What is missing at $+E_p$ therefore appears at $-E_p$, and the area is preserved.

\subsection*{The mended derivation}

The ratio $j/z$ is an exponential and has no zeros. Its logarithm can therefore be followed continuously from the real value $\ln(I_t/I_0)$ at $\nu=0$:
\begin{equation}
s(\nu)=I_0\left[\ln\left|\frac{j(\nu)}{z(\nu)}\right|+i\,\varphi(\nu)\right],
\qquad \varphi(0)=0,\quad \varphi\ \text{continuous}.
\label{mended}
\end{equation}
This is the Fourier-log result with its branch specified. For sampled data, add to each phase the multiple of $2\pi$ that makes its step from the preceding sample smaller than $\pi$ in magnitude. This works if the true steps are that small. A frequency step $\Delta\nu$ changes $s/I_0$ by at most $2\pi\,\Delta\nu\,\tau\langle|E|\rangle$, and $\langle|E|\rangle\le\sqrt{E_p^2+\sigma^2}$. It is therefore sufficient that
\begin{equation}
\frac{1}{\Delta\nu}>2\tau\sqrt{E_p^2+\sigma^2},
\label{step}
\end{equation}
which is 250 eV for the thick region.

For the core edge, let $k(E)$ be the single core-loss distribution, again without instrumental broadening. Replace $s$ by $s+k$ in equation (\ref{forward}) and keep the term linear in $k$, which means at most one core loss per electron. After subtraction of the background under the edge,
\begin{equation}
j_{\mathrm{core}}(\nu)=\frac{k(\nu)}{I_0}\,j_{\mathrm{low}}(\nu)
\quad\Longrightarrow\quad
k(\nu)=I_0\,\frac{j_{\mathrm{core}}(\nu)}{j_{\mathrm{low}}(\nu)},
\label{ratio}
\end{equation}
where $j_{\mathrm{low}}$ is the $j$ of equation (\ref{forward}). This Fourier-ratio formula contains no logarithm and hence no choice of branch.

Noise requires one more factor. If $z(\nu)$ tends to zero at high frequency while the noise $n(\nu)$ does not, division by $j$ amplifies the noise without limit. Multiply both results by the reconvolution function $g=z/I_0$:
\begin{equation}
g\,s=z\,\ln\frac{j}{z},\qquad
g\,k=z\,\frac{j_{\mathrm{core}}}{j_{\mathrm{low}}},
\label{reconv}
\end{equation}
with the logarithm on the continuous branch. For a known $z$, noise in $j$ changes $gs$ by $zn/j$ to first order in $n/j$. Noise in $j_{\mathrm{core}}$ changes $gk$ by $zn/j_{\mathrm{low}}$. Since $|z/j|=e^{-\mathrm{Re}\,s/I_0}\le e^{\tau}$, both changes are at most $e^{\tau}|n|$. The price is that $s$ and $k$ are returned with the instrumental broadening.

\subsection*{The size of the error}

For any non-negative $p(E)$ of unit area,
\begin{equation}
\left|\mathrm{Im}\,\frac{s(\nu)}{I_0}\right|
=\tau\left|\int p(E)\sin(2\pi\nu E)\,dE\right|\le\tau .
\label{bound}
\end{equation}
A jump thus requires $\tau$ to reach at least $\pi$. In the Gaussian model the width damps the phase, and jumps begin above $\tau=3.29$.

At your C K edge, $\tau=0.5$ keeps the phase within $\pm 0.5$. The principal value is the continuous branch, and \textbf{the error from ignoring phase jumps is zero}. This follows from equation (\ref{bound}) and does not depend on the Gaussian model. The edge still needs equation (\ref{ratio}): setting $\nu=0$ there shows that its recorded area, including all accompanying low losses, is $e^{\tau}=1.65$ times the area of $k$. The same factor bounds the noise gain after reconvolution.

In the thick model region, the slip lowers the single-scattering peak at $E_p$ by 18.9\,\%. Continuous phase restores it, and the two regions then give the same loss density per event.

With best wishes,

Martin